\section*{Phonon-Assisted Indirect Absorption in SiC: Two Thresholds and Their Quadratic Coefficients}

\section{The decision at the absorption edge}

A calculation of light absorption in a SiC photodiode near 3.2 eV must decide where absorption begins: at the gap, or at two energies on either side of it. The choice also decides how a gap is read from a plot of $\sqrt{\alpha}$. For free pairs in parabolic bands there are two thresholds. When $k_BT$ is well below the phonon energy, a single straight line drawn far above them misses the gap by nearly a phonon energy, as long as the prefactor of the quadratic law can be treated as constant. We derive both branches and their absolute size, then ask what electron-hole attraction does to them.

\section{Bands, momentum and thresholds}

Take the valence maximum at $\Gamma$ and $M_c$ equivalent conduction minima, at the M points in 4H-SiC. The valence band is full and the conduction band empty. Let $x\ge0$ be the electron energy above its minimum and $y\ge0$ the hole energy, measured downward from the valence maximum. With indirect gap $E_g$, the pair energy is $E_g+x+y$.

The wavelength of the light is hundreds of nanometres and the lattice constant is below a few nanometres, so the photon wavevector is negligible on the scale of the Brillouin zone. A phonon must supply the momentum from $\Gamma$ to M. We use one branch of fixed energy $\hbar\Omega$. Let $s=+1$ denote phonon emission and $s=-1$ phonon absorption. Energy conservation reads
\begin{equation}
\hbar\omega=E_g+x+y+s\hbar\Omega ,
\end{equation}
so that
\begin{equation}
x+y=W_s,\qquad W_s=\hbar\omega-E_g-s\hbar\Omega .
\end{equation}
Since $x+y\ge0$, absorption of a phonon starts at $E_g-\hbar\Omega$ and emission at $E_g+\hbar\Omega$.

\section{The second-order amplitude}

Neither the photon nor the phonon alone completes the transition. The second-order amplitude is
\begin{equation}
\mathcal M=\sum_m\frac{\langle f|H'|m\rangle\langle m|H'|i\rangle}{E_i-E_m},
\end{equation}
where the energies include photons and phonons. Keep four electron levels: valence and conduction states at $\Gamma$ and at M, written $v\Gamma,c\Gamma,vM,cM$. Light couples the bands vertically with strengths $g_\Gamma,g_M$; the phonon couples $\Gamma$ to M within the conduction or valence band with strengths $h_c,h_v$. The direct gaps are $E_\Gamma$ and $E_M$.

In the first path light lifts an electron from $v\Gamma$ to $c\Gamma$, and the phonon takes it to $cM$. Here $E_i-E_m=\hbar\omega-E_\Gamma$. In the second, light lifts an electron from $vM$ to $cM$, and the phonon moves the electron at $v\Gamma$ into the vacancy, with $E_i-E_m=\hbar\omega-E_M$. The reverse order of this second path is blocked because $vM$ is initially full.

The paths end in the same state with different signs. With $a$ the electron annihilation operators, the second path gives
\begin{align}
a_{vM}^\dagger a_{v\Gamma}a_{cM}^\dagger a_{vM}
&=-a_{vM}^\dagger a_{cM}^\dagger a_{v\Gamma}a_{vM}\nonumber\\
&=-a_{vM}^\dagger a_{vM}\,a_{cM}^\dagger a_{v\Gamma}.
\end{align}
The first line exchanges two operators; the second moves $a_{vM}$ left through two operators, which costs no net sign. Since $vM$ is full, $a_{vM}^\dagger a_{vM}=1$. The first path gives $+a_{cM}^\dagger a_{v\Gamma}$. Hence
\begin{equation}
|\mathcal M|=\sqrt{\nu_s}\left|\frac{g_\Gamma h_c}{E_\Gamma-\hbar\omega}-\frac{g_Mh_v}{E_M-\hbar\omega}\right| ,
\label{paths}
\end{equation}
with $\nu_-=N$ and $\nu_+=N+1$. These factors come from $\langle N-1|b|N\rangle=\sqrt N$ and $\langle N+1|b^\dagger|N\rangle=\sqrt{N+1}$.

This was tested by exact diagonalization of two electrons, a photon and a phonon mode. The inputs were $E_g=3.2$, $E_\Gamma=5.0$, $E_M=4.2$ and $\hbar\Omega=0.1$ eV, two initial phonons, and $g_\Gamma,g_M,h_c,h_v=15,10,10,3$ meV. At resonance half the level splitting equals $|\mathcal M|$ to leading order in the couplings. Diagonalization gave 73.12 $\mu$eV for absorption and 94.99 $\mu$eV for emission; Eq.~(\ref{paths}) gives 73.08 and 95.09. The resonances lay within 0.21 meV of the expected thresholds.

From here we keep the first path and return to the second when sizing the result. We also take couplings and denominators at the band extrema. For the denominator, the neglected variation with $k$ is of relative order $W_s/(E_\Gamma-\hbar\omega)$ when the band masses are comparable; constant couplings are an assumption of the model. With a mass $m_{c\Gamma}$ at $c\Gamma$ the denominator is $E_\Gamma+y(1+m_v/m_{c\Gamma})-\hbar\omega$, and the mean of $y$ is $W_s/2$. The neglected term is therefore of the same order as the photon-energy dependence kept below and opposite in sign; for $m_{c\Gamma}=m_v$ the two cancel to first order.

\section{Optical and phonon couplings}

Let the vector potential be $\mathbf A=\hat{\mathbf e}A_0\cos\omega t$. For charge $-e$, the kinetic energy $(\mathbf p+e\mathbf A)^2/2m_0$ contains $e\mathbf A\cdot\mathbf p/m_0$. The $\mathbf A^2$ term is uniform in space and cannot change the band state. Half of the cosine absorbs a photon, so
\begin{equation}
|g_\Gamma|^2=\frac{e^2A_0^2|P|^2}{4m_0^2},\qquad P=\langle c\Gamma|\hat{\mathbf e}\cdot\mathbf p|v\Gamma\rangle .
\end{equation}

In a crystal of volume $V$ and density $\rho$, a phonon mode has displacement amplitude $\sqrt{\hbar/(2\rho V\Omega)}$. The intervalley deformation potential $D$ is the coupling energy per unit displacement. Therefore
\begin{equation}
|h_c|^2\nu_s=\frac{D^2\hbar}{2\rho V\Omega}\,\nu_s .
\end{equation}
This is linear in the phonon number, so a thermal average simply replaces that number by its mean. With $r=e^{-\hbar\Omega/k_BT}$,
\begin{equation}
N=\frac{\sum_n n r^n}{\sum_n r^n}=\frac{r/(1-r)^2}{1/(1-r)}=\frac{1}{e^{\hbar\Omega/k_BT}-1},
\quad \frac{N+1}{N}=e^{\hbar\Omega/k_BT}.
\end{equation}

\section{Why the pair density is quadratic}

For an ellipsoidal band the states below energy $E$ fill an ellipsoid with semi-axes $\sqrt{2m_iE}/\hbar$. Per volume, spin and valley their number is
\begin{equation}
G(E)=\frac{1}{(2\pi)^3}\frac{4\pi}{3}\left(\frac{2mE}{\hbar^2}\right)^{3/2},\quad m=(m_1m_2m_3)^{1/3}.
\end{equation}
Differentiation gives the density of states
\begin{equation}
g_m(E)=\frac{1}{4\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt E .
\end{equation}

For a fixed phonon energy and constant coupling, a phonon of the required wavevector is available for each pair of electron and hole states. The two wavevectors are thus independent, unlike in a direct transition. Per spin and valley, the pair density at total kinetic energy $W$ is
\begin{equation}
J(W)=\int_0^W g_{m_c}(x)\,g_{m_v}(W-x)\,dx .
\end{equation}
Put $x=W\sin^2\theta$. Then $dx=2W\sin\theta\cos\theta\,d\theta$ and
\begin{align}
\int_0^W\!\!\sqrt{x(W-x)}\,dx
&=2W^2\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta\nonumber\\
&=\frac{W^2}{2}\int_0^{\pi/2}\sin^2 2\theta\,d\theta=\frac{\pi W^2}{8}.
\end{align}
Inserting the two prefactors,
\begin{equation}
J=\frac{1}{16\pi^4}\frac{8(m_cm_v)^{3/2}}{\hbar^6}\frac{\pi W^2}{8}
=\frac{(m_cm_v)^{3/2}W^2}{16\pi^3\hbar^6}.
\label{pairs}
\end{equation}
Anisotropy enters through the geometric-mean masses alone.

This was tested by counting pairs on wavevector lattices of spacing 0.04 nm$^{-1}$, with the anisotropic masses of the example below. At $W=100$ meV, a count over a window of $\pm5\%$ gave 1.00083 times Eq.~(\ref{pairs}). The excess is due to the window: the average of $W^2$ over it exceeds the central value by the fraction $0.05^2/3=0.00083$. The count grew by a factor of 4.000 when $W$ doubled.

\section{The absorption coefficient}

The golden rule, with a factor 2 for spin and $M_c$ for the valleys, gives the transition rate
\begin{equation}
R_s=2M_c\frac{2\pi}{\hbar}|\mathcal M|^2V^2J(W_s).
\end{equation}
Each transition removes $\hbar\omega$ from the light, so $\alpha_s=\hbar\omega R_s/(VI)$. The electric amplitude is $\omega A_0$, and the intensity is $I=\frac12\epsilon_0n_rc\,\omega^2A_0^2$, with $n_r$ the refractive index. Thus
\begin{align}
\alpha_s&=\frac{4\pi M_c\omega VJ}{I}\,
\frac{e^2A_0^2|P|^2}{4m_0^2}\,
\frac{D^2\hbar\nu_s}{2\rho V\Omega}\,
\frac{1}{(E_\Gamma-\hbar\omega)^2}\nonumber\\
&=\frac{\pi M_c\hbar e^2|P|^2D^2\nu_s\,J(W_s)}
{\epsilon_0n_rc\,m_0^2\rho\,\omega\Omega(E_\Gamma-\hbar\omega)^2}.
\end{align}
The volume and field amplitude cancel, as they must. With Eq.~(\ref{pairs}),
\begin{align}
\alpha(\hbar\omega)&=K(\omega)\big[N W_-^2\,\theta(W_-)+(N+1)W_+^2\,\theta(W_+)\big],
\label{result}\\
K(\omega)&=\frac{e^2|P|^2D^2M_c(m_cm_v)^{3/2}}
{16\pi^2\epsilon_0n_rc\,m_0^2\rho\hbar^5\omega\Omega(E_\Gamma-\hbar\omega)^2}.
\end{align}
All quantities are in SI units, and $\theta$ is the unit step.

Since $K$ depends on photon energy, a quadratic coefficient is strictly a threshold value:
\begin{equation}
B_a=N\,K|_{E_g-\hbar\Omega},\qquad B_e=(N+1)\,K|_{E_g+\hbar\Omega}.
\end{equation}
Their ratio is $e^{\hbar\Omega/k_BT}$ times the ratio of the two values of $K$.

\section{Reading the two branches}

Between the thresholds phonon absorption acts alone, and $\sqrt\alpha$ is nearly straight with intercept $E_g-\hbar\Omega$. Above the upper threshold, continue this branch as a square, subtract it, and take the root of the remainder; its intercept is $E_g+\hbar\Omega$. For constant $K$ the mean of the intercepts is $E_g$ and half their difference is $\hbar\Omega$; in the example below, the slow variation of $K$ shifts fitted intercepts by a few meV when the fits start close to the thresholds, and by more when they start higher.

As $T\to0$, $N$ vanishes exponentially and the emission branch alone remains. For $k_BT\gg\hbar\Omega$ both phonon factors approach $k_BT/\hbar\Omega$.

Now suppose that one line is fitted far above both thresholds. Let $\varepsilon=\hbar\omega-E_g$ and hold $K$ constant. The bracket in Eq.~(\ref{result}) is
\begin{align}
&N(\varepsilon+\hbar\Omega)^2+(N+1)(\varepsilon-\hbar\Omega)^2\nonumber\\
&=(2N+1)(\varepsilon^2+\hbar^2\Omega^2)-2\varepsilon\hbar\Omega\nonumber\\
&=(2N+1)\left[\left(\varepsilon-\frac{\hbar\Omega}{2N+1}\right)^2+\hbar^2\Omega^2\left(1-\frac{1}{(2N+1)^2}\right)\right].
\end{align}
For large $\varepsilon$ the constant term no longer affects the root. The line therefore extrapolates to $E_g+\hbar\Omega/(2N+1)$, not to $E_g$. The error tends to $\hbar\Omega$ when cold and to zero when $k_BT\gg\hbar\Omega$.

\section{Worked example: rough 4H-SiC values}

Take $E_g=3.23$ eV, $\hbar\Omega=80$ meV, $T=300$ K, $E_\Gamma=5.5$ eV and $M_c=3$. The electron masses are $0.58,0.31,0.33$ and the hole masses $0.60,0.60,1.70$, in units of $m_0$; their geometric means are $m_c=0.390$ and $m_v=0.849$. Further, $n_r=2.7$, $\rho=3210$ kg/m$^3$, $2|P|^2/m_0=20$ eV and $D=5\times10^8$ eV/cm. The last two are round coupling strengths, so the absolute scale is illustrative.

The thresholds are
\begin{align}
3.23-0.08&=3.15\ \text{eV}\quad(393.6\ \text{nm}),\nonumber\\
3.23+0.08&=3.31\ \text{eV}\quad(374.6\ \text{nm}).
\end{align}
The phonon number is $N=0.0474$. The formula gives $K=82.3$ and $90.1$ cm$^{-1}$eV$^{-2}$ at the two thresholds, so
\begin{align}
B_a&=0.0474\times82.3=3.90\ \text{cm}^{-1}\text{eV}^{-2},\nonumber\\
B_e&=1.0474\times90.1=94.4\ \text{cm}^{-1}\text{eV}^{-2}.
\end{align}
Their ratio, 24.2, is the thermal factor 22.1 times the slow factor
\begin{equation}
\frac{3.15}{3.31}\left(\frac{5.50-3.15}{5.50-3.31}\right)^2=1.096 .
\end{equation}

At 3.25 eV emission is closed and $W_-=0.10$ eV. With $K=87.0$ cm$^{-1}$eV$^{-2}$,
\begin{equation}
\alpha=0.0474\times87.0\times0.10^2=0.041\ \text{cm}^{-1}.
\end{equation}
At 3.41 eV, $W_-=0.26$ eV, $W_+=0.10$ eV and $K=96.1$ cm$^{-1}$eV$^{-2}$:
\begin{align}
\alpha&=96.1\,(0.0474\times0.26^2+1.0474\times0.10^2)\nonumber\\
&=0.308+1.006=1.31\ \text{cm}^{-1}.
\end{align}
The penetration depth is $1/\alpha=0.76$ cm. The weak absorption branch still supplies almost a quarter of the total, because its excess energy is larger.

A separate calculation, using a quantized photon field and the counted pair density, gave 0.0413 cm$^{-1}$ for absorption at 3.25 eV and 1.007 cm$^{-1}$ for emission at 3.41 eV. It tests the flux normalization as well as the sum over states.

For these inputs the single-line fit would place the gap too high by $80/(2\times0.0474+1)=73$ meV, within the free-pair model at constant $K$ and in the limit of large $\varepsilon$. A fit over 3.4--3.5 eV at constant $K$ gives 65 meV. With $K(\omega)$ as written, fits over 3.4--3.5, 3.5--3.7 and 3.7--4.0 eV give 73, 100 and 183 meV, and the neglected dispersion of the intermediate state pushes the intercept the other way, so the error of a real fit depends on its window.

\section{What electron-hole attraction changes}

For this estimate treat both bands as isotropic, with the geometric-mean masses $m_c$ and $m_v$. Describe a pair by its centre of mass, of mass $m_c+m_v$, and a relative state $\varphi_n$ of energy $E_n$. A constant amplitude $\mathcal M$ for all electron and hole wavevectors creates the two particles at the same point. If $\varphi_n(\mathbf r)=V^{-1/2}\sum_{\mathbf k}c_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$, the total amplitude is
\begin{equation}
\mathcal M\sum_{\mathbf k}c_{\mathbf k}=\mathcal M\sqrt V\,\varphi_n(0).
\end{equation}
The pair density becomes
\begin{equation}
J_C(W)=\sum_n|\varphi_n(0)|^2g_{m_c+m_v}(W-E_n).
\end{equation}
For free pairs $|\varphi_n(0)|^2=1/V$, and the sum over relative states becomes an integral over $g_\mu(E)$, with $\mu=m_cm_v/(m_c+m_v)$. Since $\mu(m_c+m_v)=m_cm_v$, Eq.~(\ref{pairs}) is recovered.

For a spherical attraction screened by relative permittivity $\epsilon_r$, use the pair Bohr radius $a$ and Rydberg energy $R_y=\hbar^2/(2\mu a^2)$. With $z=E/R_y$, the free density is $g_\mu dE=\sqrt z\,dz/(4\pi^2a^3)$. The hydrogen wavefunctions multiply it by
\begin{equation}
S(z)=\frac{2\pi/\sqrt z}{1-e^{-2\pi/\sqrt z}},
\end{equation}
and add bound states at $z=-1/n^2$ with $|\varphi_n(0)|^2=1/(\pi a^3n^3)$. Relative to $1/(4\pi^2a^3)$, each bound state has weight $4\pi/n^3$. With $w=W/R_y$, the enhancement over free pairs is
\begin{equation}
F=\frac{\displaystyle\int_0^w\!\sqrt{z(w-z)}\,S(z)\,dz+4\pi\sum_n\frac{\sqrt{w+1/n^2}}{n^3}}{\pi w^2/8}.
\end{equation}

For $\epsilon_r=9.7$ and $\mu=0.267\,m_0$, $R_y=38.65$ meV. At $W=100$ meV the formula gives $F=17.32$. Solving the radial Schr\"odinger equation in a sphere of radius $100a$, and summing its states directly, gives 17.33. The total absorption at 3.41 eV rises from 1.31 to 19.4 cm$^{-1}$, a factor of about 15. These digits belong to the isotropic model. The reduced masses along the three axes are 0.295, 0.204 and 0.276; averaging the attraction over directions gives roughly $R_y=37$ meV, $F=16$ and 18 cm$^{-1}$.

The shape changes too. Each branch now begins $R_y$ below its free-pair threshold, with the square-root onset of the lowest bound state. For a single branch, a tangent to $\sqrt{\alpha_s}$ at $W=100$ meV, with $K$ constant, meets zero 146 meV below its free-pair threshold; for the sum of both branches at 3.41 eV it meets zero 158 meV below the emission threshold. That intercept is neither the free-pair nor the exciton onset.

Far above threshold, $S\simeq1+\pi/\sqrt z$. The extra integral is $\pi\int_0^w\sqrt{w-z}\,dz=2\pi w^{3/2}/3$, so
\begin{equation}
F\simeq1+\frac{16}{3\sqrt w}.
\end{equation}
The approach to free pairs is slow: at $W=1$ eV the full factor is still 2.7, if the parabolic bands are continued that far, and the leading form above gives only 2.0 there.

\section{The model beside real SiC}

The masses are typical of 4H-SiC. The value 3.23 eV is close to the room-temperature exciton gap, so the free-pair gap lies about one binding energy higher; raising $E_g$ by $R_y$ lowers $\alpha$ at 3.41 eV to 0.60 cm$^{-1}$ for free pairs and 13.9 cm$^{-1}$ with attraction. The single 80 meV phonon stands for several branches, from roughly 35 to 105 meV. With $D$ and all else fixed, replacing it by a 35 meV phonon changes the free-pair absorption at 3.41 eV to 9.8 cm$^{-1}$; a 105 meV phonon gives 0.52. The second optical path matters as well. For $E_M=4.4$ eV and couplings of equal size, its amplitude is 2.1 times the first, so $\alpha$ is multiplied by 1.2 if the paths oppose and 9.7 if they add. Only one valence band and one conduction band are kept; the second conduction minimum at M, somewhat over 0.1 eV higher, is left out. For free pairs with equal masses and coupling, another band 70 meV lower would add 9\% to the emission branch at 3.41 eV, but one 9 meV lower, roughly the spin-orbit splitting in 4H-SiC, would add 83\%. With the denominator taken at the band extrema, $K$ rises by 7\% over the first 100 meV of emission. Restoring the dispersion of the intermediate state turns this into a fall of 3\% for $m_{c\Gamma}=m_v$, and of 14\% for the mass $0.22\,m_0$ that a two-band estimate gives from $P$ and $E_\Gamma$. Of the omissions sized at 3.41 eV, 300 K and zero field, the attraction is the largest for these inputs, but not by a wide margin. Aligned optical paths overtake it if $E_M$ is below about 4.14 eV or if the second coupling product exceeds the first by 35\%, and the order can change at other photon energies. The absolute scale also rests on round coupling strengths, and the numbers here are a free-pair reference, not a prediction of measured absorption.

Operating conditions move the edge. At 500 K, $N=0.185$, and $\alpha$ at 3.25 eV rises from 0.041 to 0.16 cm$^{-1}$ with the gap held fixed. A rough thermal gap reduction of 54 meV raises it further, to 0.38 cm$^{-1}$. In a field $\mathcal E$, equating the kinetic scale $\hbar^2/(2\mu\ell^2)$ to $e\mathcal E\ell$ gives the energy $(e^2\mathcal E^2\hbar^2/2\mu)^{1/3}$. At 2 MV/cm, near the breakdown range of SiC, this is 179 meV, larger than the 160 meV between the thresholds. Zero-field thresholds should not be used there. Band filling, by contrast, is small in a lightly doped drift layer: $10^{16}$ cm$^{-3}$ electrons against an effective density of states of $1.8\times10^{19}$ cm$^{-3}$ give a band-edge occupation near $5\times10^{-4}$. Free-carrier absorption is a separate process and is not included. The numerical output below lists the inputs and the main results.

\section*{Computed values}
\begin{verbatim}
Inputs: gap 3.23 eV, phonon 80 meV, T 300 K
Direct gaps: Gamma 5.5 eV, M 4.4 eV
Electron masses (m0): [0.58 0.31 0.33]  DOS mass 0.3900
Hole masses (m0): [0.6 0.6 1.7]  DOS mass 0.8490
Valleys 3, refractive index 2.7, density 3210 kg/m3
2p^2/m0 20 eV, deformation potential 5.0e+08 eV/cm
Phonon number N 0.04744, N+1 1.04744, kT 25.852 meV
Absorption threshold 3.150 eV = 393.60 nm
Emission threshold 3.310 eV = 374.57 nm
K at absorption threshold 82.257 cm^-1 eV^-2
K at emission threshold 90.137 cm^-1 eV^-2
Quadratic coefficient, absorption 3.9027 cm^-1 eV^-2
Quadratic coefficient, emission 94.414 cm^-1 eV^-2
Coefficient ratio 24.192; exp(phonon/kT) 22.077
Slow factor in coefficient ratio 1.0958
Excess energy W in each branch test 100 meV
alpha at 3.25 eV 0.04126 cm^-1, phonon absorption only
K at 3.25 eV 86.971 cm^-1 eV^-2
K at 3.41 eV 96.067 cm^-1 eV^-2
alpha at 3.41 eV: absorption 0.3081, emission 1.0062 cm^-1
Total alpha at 3.41 eV 1.3144 cm^-1; depth 0.761 cm
Toy absorption: coupling 73.122, formula 73.079 ueV
Toy absorption: resonance shift -0.019 meV
Toy emission: coupling 94.989, formula 95.093 ueV
Toy emission: resonance shift 0.207 meV
Pair density counted/formula 1.00083
Pair-density growth when W doubles 4.0000
Golden-rule alpha: absorption 0.04130, emission 1.0071 cm^-1
Reduced mass 0.2673 m0, permittivity 9.7, pair Rydberg 38.65 meV
Coulomb enhancement at W=100 meV: formula 17.317, sphere 17.329
Coulomb enhancement at W=1 eV 2.731
Total alpha at 3.41 eV with Coulomb factor 19.448 cm^-1
False sqrt(alpha) intercept from W=100 meV -146.2 meV
K change over 100 meV, emission: factor 1.0658
Second/first path amplitude for equal couplings 2.111
Two-path alpha factor: opposed 1.235, aligned 9.679
Total alpha at 3.41 eV with 35 meV phonon 9.7578 cm^-1
Total alpha at 3.41 eV with 105 meV phonon 0.5231 cm^-1
Valence splitting 70 meV; extra emission fraction 0.090
Gap shift from 300 to 500 K -53.72 meV
Phonon number at 500 K 0.18509
alpha at 3.25 eV, 500 K, fixed gap 0.16098 cm^-1
alpha at 3.25 eV, 500 K, shifted gap 0.38036 cm^-1
Field 2.0 MV/cm: electro-optic energy 178.66 meV
Effective conduction DOS 1.834e+19 cm^-3
Doping 1.0e+16 cm^-3; band-edge occupation about 5.45e-04
\end{verbatim}
